# Why vapour-pressure extrapolation needs the covariance of slope and intercept: a numerical check

```python
"""
Result under test: for a least-squares line ln(p/Torr) = a + b*x, x = 1000 K/T,
with independent reading errors s_i and weights w_i = 1/s_i^2,
    Var[fitted ln p at x] = 1/W + (x - xbar)^2 / S,
W = sum w_i, xbar = weighted mean of x_i, S = sum w_i (x_i - xbar)^2.
For equal errors s this is s^2 [1/n + (x - xbar)^2 / Sxx].
Example: synthetic readings with rough parameters of liquid ammonia.
"""
import numpy as np
from scipy import constants, stats
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

R = constants.R
TORR = constants.torr
rng = np.random.default_rng(2024)

# Rough ammonia values and chosen measurement conditions
T_boil = 240.0            # K
H_vap = 23.0e3            # J/mol
dCp = -45.0               # J/(mol K), vapour minus liquid
virial = -3.0e-4          # m^3/mol, rough constant second virial coefficient
sigma = 0.02              # random error of ln p
T_data = np.arange(205.0, 241.0, 5.0)
T_use = 293.0
x = 1000.0 / T_data
n = len(x)
x_use = 1000.0 / T_use
b_true = -H_vap / R / 1000.0
a_true = np.log(constants.atm / TORR) - b_true * 1000.0 / T_boil


def line_variance(x0, errors):
    """Derived formula for the variance of the fitted ln p."""
    w = 1.0 / errors**2
    centre = np.sum(w * x) / np.sum(w)
    spread = np.sum(w * (x - centre)**2)
    return 1.0 / np.sum(w) + (x0 - centre)**2 / spread


def response(x0, fit_errors=None):
    """Change of fitted ln p at x0 per unit change of each reading, by refits."""
    w = None if fit_errors is None else 1.0 / fit_errors
    slope, intercept = np.polyfit(x, np.eye(n), 1, w=w)
    return intercept + slope * x0


equal = np.full(n, sigma)
xbar = x.mean()
Sxx = np.sum((x - xbar)**2)
var_b = sigma**2 / Sxx
var_a = sigma**2 * (1 / n + xbar**2 / Sxx)
cov_ab = -xbar * sigma**2 / Sxx
sd_use = np.sqrt(line_variance(x_use, equal))

# Unequal errors: an absolute gauge noise is added to the relative one
gauge_noise = 3.0         # Torr
p_line = np.exp(a_true + b_true * x)
unequal = np.sqrt(sigma**2 + (gauge_noise / p_line)**2)

# Variance from refits against the formula, equal and unequal errors
for T0 in (200.0, 222.0, 250.0, T_use):
    x0 = 1000.0 / T0
    assert np.isclose(np.sum((response(x0) * equal)**2),
                      line_variance(x0, equal), rtol=1e-8)
    assert np.isclose(np.sum((response(x0, unequal) * unequal)**2),
                      line_variance(x0, unequal), rtol=1e-8)

# Excess over the floor quadruples when the distance doubles
refit_var = [np.sum((response(xbar + d) * sigma)**2) for d in (0, 0.5, 1.0)]
excess_ratio = (refit_var[2] - refit_var[0]) / (refit_var[1] - refit_var[0])
assert np.isclose(excess_ratio, 4.0, rtol=1e-8)

# Common gauge-scale error adds a constant variance
scale_error = 0.03
full_cov = np.diag(equal**2) + scale_error**2 * np.ones((n, n))
for x0 in (xbar, x_use):
    c = response(x0)
    assert np.isclose(c @ full_cov @ c,
                      line_variance(x0, equal) + scale_error**2, rtol=1e-8)


# Position of the variance minimum for matched and unmatched weights
def minimum_position(fit_errors):
    result = minimize_scalar(
        lambda z: 1e4 * np.sum((response(z, fit_errors) * unequal)**2),
        bounds=(3.0, 6.0), method="bounded", options={"xatol": 1e-9})
    return result.x


w_unequal = 1 / unequal**2
x_weighted = np.sum(w_unequal * x) / np.sum(w_unequal)
x_min_matched = minimum_position(unequal)
x_min_unmatched = minimum_position(None)
slope_resp, intercept_resp = np.polyfit(x, np.eye(n), 1)
x_min_matrix = (-np.sum(slope_resp * intercept_resp * unequal**2)
                / np.sum(slope_resp**2 * unequal**2))
assert abs(x_min_matched - x_weighted) < 1e-5
assert abs(x_min_unmatched - x_min_matrix) < 1e-5
assert abs(x_min_unmatched - xbar) > 0.01

# Simulated data sets; tolerances are several sampling standard errors
N = 200000
sets = (a_true + b_true * x)[:, None] + sigma * rng.standard_normal((n, N))
b_sim, a_sim = np.polyfit(x, sets, 1)
sim_cov = np.cov(a_sim, b_sim)
assert np.allclose(sim_cov, [[var_a, cov_ab], [cov_ab, var_b]], rtol=0.015)
y_use_true = a_true + b_true * x_use
deviation = a_sim + b_sim * x_use - y_use_true
assert np.isclose(deviation.var(), sd_use**2, rtol=0.015)
mean_factor = np.exp(deviation).mean()
assert abs(mean_factor - np.exp(sd_use**2 / 2)) < 3.5e-4
new_error = sigma * rng.standard_normal(N)
assert np.isclose((new_error - deviation).var(), sd_use**2 + sigma**2,
                  rtol=0.015)
s_sim = np.sqrt(np.sum((sets - a_sim - np.outer(x, b_sim))**2, axis=0)
                / (n - 2))
t95 = stats.t.ppf(0.975, n - 2)
z95 = stats.norm.ppf(0.975)
standardized = np.abs(deviation) / (s_sim * sd_use / sigma)
cover_t = np.mean(standardized < t95)
cover_z = np.mean(standardized < z95)
assert abs(cover_t - 0.95) < 0.003
assert cover_z < 0.93

# One set of readings, rounded as printed, fitted with centred sums
p_read = np.round(np.exp(a_true + b_true * x
                         + sigma * rng.standard_normal(n)), 1)
y = np.log(p_read)
b_fit = np.sum((x - xbar) * y) / Sxx
a_fit = y.mean() - b_fit * xbar
assert np.allclose([b_fit, a_fit], np.polyfit(x, y, 1), rtol=1e-9)
s_fit = np.sqrt(np.sum((y - a_fit - b_fit * x)**2) / (n - 2))
y_use = a_fit + b_fit * x_use
half_t = t95 * s_fit * sd_use / sigma

# Largest supply temperature for a permitted standard deviation
sd_limit = 0.03
reach = np.sqrt(Sxx * (sd_limit**2 / sigma**2 - 1 / n))
T_limit = 1000.0 / (xbar - reach)
assert np.isclose(np.sqrt(np.sum((response(1000 / T_limit) * sigma)**2)),
                  sd_limit, rtol=1e-8)


# Clapeyron equation with heat-capacity change and vapour nonideality
def curved_lnp(temps, B):
    def rhs(T, lnp):
        dZ = 1 + B * np.exp(lnp) * TORR / (R * T)
        return (H_vap + dCp * (T - T_boil)) / (R * T**2 * dZ)
    start = [np.log(constants.atm / TORR)]
    down, up = [solve_ivp(rhs, (T_boil, end), start, dense_output=True,
                          rtol=1e-10, atol=1e-12).sol for end in (195., 300.)]
    return np.array([(down if T <= T_boil else up)(T)[0] for T in temps])


T_table = np.array([205.0, 222.0, 240.0, 250.0, 270.0, T_use])
x_table = 1000.0 / T_table
ideal = curved_lnp(T_table, 0.0)
closed = (a_true + b_true * x_table + dCp / R
          * (np.log(T_table / T_boil) + T_boil / T_table - 1))
assert np.allclose(ideal, closed, atol=1e-7)
bias_ideal = np.polyval(np.polyfit(x, curved_lnp(T_data, 0.0), 1),
                        x_table) - ideal
curve_data = curved_lnp(T_data, virial)
curve_fit = np.polyfit(x, curve_data, 1)
bias_real = np.polyval(curve_fit, x_table) - curved_lnp(T_table, virial)
misfit = curve_data - np.polyval(curve_fit, x)
curvature_signal = np.sqrt(np.sum(misfit**2)) / sigma
assert curvature_signal < 2 and bias_real[-1] > sd_use

# Temperature errors and evaporative cooling, estimated with the enthalpy at the
# boiling point; with dCp it is about a tenth smaller at 293 K, as is the cooling
sensitivity = H_vap / (R * T_use**2)
offset = 0.5
shifted_fit = np.polyfit(1000 / (T_data + offset), a_true + b_true * x, 1)
offset_effect = np.polyval(shifted_fit, x_use) - y_use_true
random_T = 0.1
random_effect = H_vap * random_T / (R * (1000 / xbar)**2)
flow_sccm, conductance = 100.0, 2.0
flow = (flow_sccm * 1e-6 * constants.atm
        / (R * constants.zero_Celsius) / 60)
cooling = flow * H_vap / conductance

print(f"Rough inputs: boiling {T_boil:.0f} K, enthalpy {H_vap/1e3:.0f} kJ/mol")
print(f"Random error of ln p: {sigma:.3f}; readings: {n}")
print("T (K)   x (1/kK)   p read (Torr)   ln(p/Torr)")
for row in zip(T_data, x, p_read, y):
    print("%5.0f   %.5f   %7.1f   %.5f" % row)
print(f"Mean x: {xbar:.5f} 1/kK, at T = {1000/xbar:.2f} K")
print(f"Arithmetic mean temperature: {T_data.mean():.2f} K")
print(f"Sxx: {Sxx:.5f} 1/kK^2; mean ln p: {y.mean():.5f}")
print(f"Fitted intercept: {a_fit:.4f}; slope: {1000*b_fit:.1f} K")
print(f"True intercept: {a_true:.4f}; slope: {1000*b_true:.1f} K")
print(f"SD intercept: {np.sqrt(var_a):.4f}; SD slope: "
      f"{1000*np.sqrt(var_b):.1f} K")
print(f"Var a: {var_a:.6e}; Var b: {var_b:.6e} kK^2")
print(f"Cov(a,b): {cov_ab:.6e} kK; correlation: "
      f"{cov_ab/np.sqrt(var_a*var_b):.5f}")
print(f"At {T_use:.0f} K: x = {x_use:.5f} 1/kK, x-xbar = {x_use-xbar:.5f}")
print(f"Variance floor: {sigma**2/n:.3e}; excess at use: "
      f"{sd_use**2-sigma**2/n:.3e}")
print(f"Excess ratio on doubling distance, from refits: {excess_ratio:.6f}")
print("T (K)  SD ln p  SD no cov.  bias ideal  bias nonideal")
for T0, x0, bi, br in zip(T_table, x_table, bias_ideal, bias_real):
    print(f"{T0:5.0f}  {np.sqrt(line_variance(x0, equal)):.4f}   "
          f"{np.sqrt(var_a + x0**2*var_b):.4f}      {bi:+.4f}     {br:+.4f}")
print(f"Predicted p at use: {np.exp(y_use):.0f} Torr = "
      f"{np.exp(y_use)*TORR/1e5:.2f} bar")
print(f"True-line p at use: {np.exp(y_use_true):.0f} Torr")
print(f"95% interval, known error: {np.exp(y_use-z95*sd_use):.0f} to "
      f"{np.exp(y_use+z95*sd_use):.0f} Torr")
print(f"Residual error estimate s: {s_fit:.4f}; t factor: {t95:.3f}")
print(f"95% interval, estimated error: {np.exp(y_use-half_t):.0f} to "
      f"{np.exp(y_use+half_t):.0f} Torr")
print(f"Simulated coverage: t {cover_t:.4f}, normal factor {cover_z:.4f}")
print(f"Mean p factor: simulated {mean_factor:.5f}, "
      f"formula {np.exp(sd_use**2/2):.5f}")
print(f"SD of a new ln p reading at use: {np.hypot(sd_use, sigma):.4f}")
print(f"SD with common scale error {scale_error:.2f}: "
      f"{np.hypot(sd_use, scale_error):.4f}")
print(f"Highest T for SD {sd_limit:.2f}: {T_limit:.1f} K")
print(f"Added gauge noise in unequal-error case: {gauge_noise:.1f} Torr")
print(f"Minimum, matched weights: {1000/x_min_matched:.2f} K")
print(f"Minimum, unweighted fit: {1000/x_min_unmatched:.2f} K")
print(f"Rough dCp: {dCp:.0f} J/(mol K); virial: {virial*1e6:.0f} cm^3/mol")
print(f"Largest curvature misfit in data range: {np.abs(misfit).max():.4f}")
print(f"Curvature signal in data: {curvature_signal:.2f} standard errors")
print(f"Effect of 1 K cylinder error on ln p: {sensitivity:.4f}")
print(f"Effect of {offset:.1f} K thermometer offset: {offset_effect:+.4f}")
print(f"Random {random_T:.1f} K error, as ln p error: {random_effect:.4f}")
print(f"Draw {flow_sccm:.0f} sccm, conductance {conductance:.0f} W/K: "
      f"cooling {cooling:.2f} K")
print(f"Effect of this cooling on ln p: {-sensitivity*cooling:+.4f}")
print("verified")
```

Output:

```
Rough inputs: boiling 240 K, enthalpy 23 kJ/mol
Random error of ln p: 0.020; readings: 8
T (K)   x (1/kK)   p read (Torr)   ln(p/Torr)
  205   4.87805     107.7   4.67935
  210   4.76190     141.9   4.95512
  215   4.65116     205.1   5.32350
  220   4.54545     268.2   5.59173
  225   4.44444     346.4   5.84759
  230   4.34783     460.6   6.13253
  235   4.25532     573.1   6.35106
  240   4.16667     774.8   6.65260
Mean x: 4.50635 1/kK, at T = 221.91 K
Arithmetic mean temperature: 222.50 K
Sxx: 0.43333 1/kK^2; mean ln p: 5.69169
Fitted intercept: 18.1003; slope: -2753.6 K
True intercept: 18.1594; slope: -2766.3 K
SD intercept: 0.1371; SD slope: 30.4 K
Var a: 1.879521e-02; Var b: 9.230808e-04 kK^2
Cov(a,b): -4.159728e-03 kK; correlation: -0.99867
At 293 K: x = 3.41297 1/kK, x-xbar = -1.09338
Variance floor: 5.000e-05; excess at use: 1.104e-03
Excess ratio on doubling distance, from refits: 4.000000
T (K)  SD ln p  SD no cov.  bias ideal  bias nonideal
  205  0.0133   0.2019      +0.0096     +0.0080
  222  0.0071   0.1937      -0.0072     -0.0059
  240  0.0125   0.1866      +0.0096     +0.0077
  250  0.0169   0.1832      +0.0307     +0.0231
  270  0.0254   0.1774      +0.0919     +0.0619
  293  0.0340   0.1719      +0.1856     +0.1045
Predicted p at use: 6017 Torr = 8.02 bar
True-line p at use: 6113 Torr
95% interval, known error: 5630 to 6432 Torr
Residual error estimate s: 0.0261; t factor: 2.447
95% interval, estimated error: 5398 to 6708 Torr
Simulated coverage: t 0.9497, normal factor 0.9020
Mean p factor: simulated 1.00060, formula 1.00058
SD of a new ln p reading at use: 0.0394
SD with common scale error 0.03: 0.0453
Highest T for SD 0.03: 281.9 K
Added gauge noise in unequal-error case: 3.0 Torr
Minimum, matched weights: 225.21 K
Minimum, unweighted fit: 225.45 K
Rough dCp: -45 J/(mol K); virial: -300 cm^3/mol
Largest curvature misfit in data range: 0.0080
Curvature signal in data: 0.73 standard errors
Effect of 1 K cylinder error on ln p: 0.0322
Effect of 0.5 K thermometer offset: -0.0145
Random 0.1 K error, as ln p error: 0.0056
Draw 100 sccm, conductance 2 W/K: cooling 0.86 K
Effect of this cooling on ln p: -0.0276
verified
```
